# Voronkov's Critical Growth Ratio from Vacancy and Interstitial Fluxes: test program

```python
"""
Result under test: the critical ratio of growth rate V to temperature gradient G,
    (V/G)_c = E/(k Tm^2) * (Di*Cim - Dv*Cvm)/(Cvm - Cim),
at which a growing crystal incorporates equal numbers of vacancies (v) and
self-interstitials (i).
Cvm, Cim: equilibrium concentrations at the melting point Tm; Dv, Di: diffusivities;
E: mean of the formation energies Ev, Ei; k: Boltzmann constant.
Scaled depth x = kappa*z with kappa = E*G/(k*Tm^2); scaled velocity v = V/kappa.
excess = Cv - Ci; j = (conserved net flux)/kappa; far from the interface excess = j/v.
Units: mm, s, K, eV; concentrations in 1e12 per mm^3.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

k = physical_constants["Boltzmann constant in eV/K"][0]
Tm, Ev, Ei = 1700.0, 3.8, 4.2
Cvm, Cim = 1.0, 0.8
Dv0, Di0 = 0.005, 0.05
G0 = 3.0
Emv, Emi = 0.4, 0.8
E = (Ev + Ei) / 2
mv0, mi0 = Emv / E, Emi / E
eps = k * Tm / E
excess_m = Cvm - Cim


def scaled_velocity_formula(Dv, Di):
    return (Di * Cim - Dv * Cvm) / (Cvm - Cim)


def excess_at(v, j, Dv=Dv0, Di=Di0, mv=0.0, mi=0.0, linear_T=False, x_stop=0.0):
    """Bounded solution under mass action, integrated from the cold end
    towards the interface, the direction in which errors die out."""
    def slope(x, y):
        d = y[0]
        if linear_T:
            s, ds = x / (1 - eps * x), 1 / (1 - eps * x)**2
        else:
            s, ds = x, 1.0
        product = Cvm * Cim * np.exp(-2 * s)
        total = np.sqrt(d * d + 4 * product)
        cv, ci = (total + d) / 2, (total - d) / 2
        dv, di = Dv * np.exp(-mv * s), Di * np.exp(-mi * s)
        drive = v * d - j + 2 * ds * (dv - di) * product / total
        return [drive * total / (dv * cv + di * ci)]
    sol = solve_ivp(slope, (10.0, x_stop), [j / v], method="LSODA",
                    rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


def critical_v(Dv=Dv0, Di=Di0, **options):
    guess = scaled_velocity_formula(Dv, Di)
    return brentq(lambda v: excess_at(v, 0.0, Dv, Di, **options) - excess_m,
                  0.7 * guess, 1.3 * guess, xtol=1e-10)


def incorporated(v, surface=excess_m):
    """Far excess for a prescribed excess at the interface."""
    return brentq(lambda c: excess_at(v, c * v) - surface, -1.2, 1.2, xtol=1e-10)


def far_excess_finite_rate(V, G, K, cells=4000):
    """Separate vacancy and interstitial balances with recombination rate
    K*(Cv*Ci - Cv_eq*Ci_eq); mass action is not imposed. Newton in log C."""
    length = 5 * k * Tm**2 / (E * G)
    h = length / cells
    z = h * np.arange(1, cells + 1)
    inverse_T = 1 / Tm + G * z / Tm**2
    cv_eq = Cvm * np.exp(-Ev / k * (inverse_T - 1 / Tm))
    ci_eq = Cim * np.exp(-Ei / k * (inverse_T - 1 / Tm))
    product = cv_eq * ci_eq
    D = np.tile([Dv0, Di0], cells)
    lower = -(V / 2 + D / h)
    upper = V / 2 - D / h
    diag = 2 * D / h
    diag[-2:] = V / 2 + D[-2:] / h
    width = np.full(cells, h)
    width[-1] = h / 2
    u = np.empty(2 * cells)
    u[0::2], u[1::2] = cv_eq, ci_eq
    for _ in range(100):
        cv, ci = u[0::2], u[1::2]
        previous = np.concatenate(([Cvm, Cim], u[:-2]))
        following = np.concatenate((u[2:], [0.0, 0.0]))
        residual = lower * previous + diag * u + upper * following
        residual += np.repeat(width * K * (cv * ci - product), 2)
        band = np.zeros((5, 2 * cells))
        band[4, :-2] = lower[2:]
        band[0, 2:] = upper[:-2]
        band[2] = diag
        band[2, 0::2] += width * K * ci
        band[2, 1::2] += width * K * cv
        band[1, 1::2] = width * K * cv
        band[3, 0::2] = width * K * ci
        step = solve_banded((2, 2), band * u, -residual)
        u = u * np.exp(np.clip(step, -1, 1))
        if np.max(np.abs(step)) < 1e-7:
            return u[-2] - u[-1]
    raise AssertionError("Newton iteration did not converge")


# Main result
kappa = E * G0 / (k * Tm**2)
vc = scaled_velocity_formula(Dv0, Di0)
ratio_c = E / (k * Tm**2) * vc
Vc = ratio_c * G0
lam = 1 + vc * (Cvm + Cim) / (Dv0 * Cvm + Di0 * Cim)

# Threshold and critical profile from the transport equation
v_numeric = critical_v()
assert abs(v_numeric / vc - 1) < 1e-5
other = critical_v(0.002, 0.03)
assert abs(other / scaled_velocity_formula(0.002, 0.03) - 1) < 1e-5
profile = excess_at(vc, 0.0, x_stop=1.0)
assert abs(profile / (excess_m * np.exp(-1.0)) - 1) < 1e-5

# Defect type on each side, and slope at the threshold
ratios = [0.5, 0.8, 1.25, 2.0]
far = [incorporated(r * vc) for r in ratios]
assert far[0] < far[1] < 0 < far[2] < far[3]
slope_numeric = (incorporated(1.01 * vc) - incorporated(0.99 * vc)) / 0.02
slope_formula = excess_m * (1 - 1 / lam)
assert abs(slope_numeric / slope_formula - 1) < 0.02

# With fewer vacancies than interstitials at the interface there is no threshold
reversed_case = [incorporated(v, surface=-excess_m) for v in (0.1, 1.0)]
assert max(reversed_case) < 0

# Migration energies and shape of the temperature profile
shift_D_formula = -(mi0 * Di0 * Cim - mv0 * Dv0 * Cvm) / (
    lam * (Di0 * Cim - Dv0 * Cvm))
shift_D_small = critical_v(mv=0.1 * mv0, mi=0.1 * mi0) / vc - 1
assert abs(shift_D_small / (0.1 * shift_D_formula) - 1) < 0.03
shift_D = critical_v(mv=mv0, mi=mi0) / vc - 1
shift_T_formula = 2 * eps / lam
shift_T = critical_v(linear_T=True) / vc - 1
assert abs(shift_T / shift_T_formula - 1) < 0.05
shift_both = critical_v(mv=mv0, mi=mi0, linear_T=True) / vc - 1
assert abs(shift_both - shift_D_formula - shift_T_formula) < 3e-3

# Approach to rapid recombination; R = K*(Cvm+Cim)/(kappa*Vc)
def critical_ratio_finite_rate(G, K):
    Vg = ratio_c * G
    root = brentq(lambda f: far_excess_finite_rate(f * Vg, G, K),
                  0.8, 1.1, xtol=1e-7)
    return root * ratio_c

rate_numbers = [300.0, 3000.0, 30000.0]
rates = [R * kappa * Vc / (Cvm + Cim) for R in rate_numbers]
finite = [critical_ratio_finite_rate(G0, K) for K in rates]
shifts = [r / ratio_c - 1 for r in finite]
assert abs(shifts[2]) < 1e-3
assert 7 < shifts[0] / shifts[1] < 12 and 7 < shifts[1] / shifts[2] < 12
double_G = critical_ratio_finite_rate(2 * G0, rates[2])
assert abs(double_G / finite[2] - 1) < 3e-3

print(f"Melting temperature Tm = {Tm:.0f} K")
print(f"Formation energies Ev, Ei, mean E = {Ev:.1f}, {Ei:.1f}, {E:.1f} eV")
print(f"Cvm, Cim = {Cvm:.1f}, {Cim:.1f} (10^12 mm^-3)")
print(f"Dv, Di = {Dv0:.3f}, {Di0:.3f} mm^2/s")
print(f"Gradient G = {G0:.1f} K/mm")
print(f"E/(k Tm^2) = {E/(k*Tm**2):.6f} 1/K")
print(f"kappa = {kappa:.5f} 1/mm; 1/kappa = {1/kappa:.2f} mm")
print(f"Dv*Cvm, Di*Cim = {Dv0*Cvm:.4f}, {Di0*Cim:.4f} (10^12 /(mm s))")
print(f"Scaled critical velocity V/kappa, formula = {vc:.6f} mm^2/s")
print(f"Scaled critical velocity, transport eq. = {v_numeric:.6f} mm^2/s")
print(f"Critical V/G = {ratio_c:.5e} mm^2/(s K)")
print(f"Critical V/G converted = {60*ratio_c:.4f} mm^2/(min K)")
print(f"Critical V = {Vc:.5e} mm/s = {60*Vc:.4f} mm/min")
print("Interface fluxes at critical V (10^12 /(mm^2 s)):")
print(f"  vacancy: carried {Vc*Cvm:.5e}, diffusive {kappa*Dv0*Cvm:.5e}")
print(f"  interst: carried {Vc*Cim:.5e}, diffusive {kappa*Di0*Cim:.5e}")
print(f"  totals: v {Cvm*(Vc+kappa*Dv0):.5e}, i {Cim*(Vc+kappa*Di0):.5e}")
print(f"Relaxation number lambda = {lam:.3f}")
print(f"Relaxation length 1/(lambda kappa) = {1/(lam*kappa):.2f} mm")
print("Incorporated excess Cv-Ci (10^12 mm^-3):")
for r, c in zip(ratios, far):
    print(f"  V/Vc = {r:.2f}: {c:+.5f}")
print(f"Slope at threshold, numeric = {slope_numeric:.5f} (10^12 mm^-3)")
print(f"Slope at threshold, formula = {slope_formula:.5f} (10^12 mm^-3)")
print("Reversed case Cvm=0.8, Cim=1.0, excess (10^12 mm^-3):")
for v, c in zip((0.1, 1.0), reversed_case):
    print(f"  V/kappa = {v:.1f} mm^2/s: {c:+.5f}")
print(f"Migration energies v, i = {Emv:.1f}, {Emi:.1f} eV")
print(f"Shift of V/G by migration, numeric = {100*shift_D:.3f} %")
print(f"Shift of V/G by migration, first order = {100*shift_D_formula:.3f} %")
print(f"Shift by linear T(z), numeric = {100*shift_T:.3f} %")
print(f"Shift by linear T(z), first order = {100*shift_T_formula:.3f} %")
print(f"Shift by both together, numeric = {100*shift_both:.3f} %")
print("Finite recombination, R = K(Cvm+Cim)/(kappa Vc), shift of V/G:")
for R, s in zip(rate_numbers, shifts):
    print(f"  R = {R:.0f}: {100*s:.4f} %")
print(f"V/G at G = {G0:.0f} K/mm, largest K = {finite[2]:.5e} mm^2/(s K)")
print(f"V/G at G = {2*G0:.0f} K/mm, same K = {double_G:.5e} mm^2/(s K)")
print("all good")
```

It prints:

```
Melting temperature Tm = 1700 K
Formation energies Ev, Ei, mean E = 3.8, 4.2, 4.0 eV
Cvm, Cim = 1.0, 0.8 (10^12 mm^-3)
Dv, Di = 0.005, 0.050 mm^2/s
Gradient G = 3.0 K/mm
E/(k Tm^2) = 0.016062 1/K
kappa = 0.04818 1/mm; 1/kappa = 20.75 mm
Dv*Cvm, Di*Cim = 0.0050, 0.0400 (10^12 /(mm s))
Scaled critical velocity V/kappa, formula = 0.175000 mm^2/s
Scaled critical velocity, transport eq. = 0.175000 mm^2/s
Critical V/G = 2.81078e-03 mm^2/(s K)
Critical V/G converted = 0.1686 mm^2/(min K)
Critical V = 8.43235e-03 mm/s = 0.5059 mm/min
Interface fluxes at critical V (10^12 /(mm^2 s)):
  vacancy: carried 8.43235e-03, diffusive 2.40924e-04
  interst: carried 6.74588e-03, diffusive 1.92739e-03
  totals: v 8.67327e-03, i 8.67327e-03
Relaxation number lambda = 8.000
Relaxation length 1/(lambda kappa) = 2.59 mm
Incorporated excess Cv-Ci (10^12 mm^-3):
  V/Vc = 0.50: -0.15437
  V/Vc = 0.80: -0.04239
  V/Vc = 1.25: +0.03591
  V/Vc = 2.00: +0.09336
Slope at threshold, numeric = 0.17501 (10^12 mm^-3)
Slope at threshold, formula = 0.17500 (10^12 mm^-3)
Reversed case Cvm=0.8, Cim=1.0, excess (10^12 mm^-3):
  V/kappa = 0.1 mm^2/s: -0.49709
  V/kappa = 1.0 mm^2/s: -0.23881
Migration energies v, i = 0.4, 0.8 eV
Shift of V/G by migration, numeric = -2.631 %
Shift of V/G by migration, first order = -2.679 %
Shift by linear T(z), numeric = 0.918 %
Shift by linear T(z), first order = 0.916 %
Shift by both together, numeric = -1.749 %
Finite recombination, R = K(Cvm+Cim)/(kappa Vc), shift of V/G:
  R = 300: -2.9923 %
  R = 3000: -0.3393 %
  R = 30000: -0.0349 %
V/G at G = 3 K/mm, largest K = 2.80980e-03 mm^2/(s K)
V/G at G = 6 K/mm, same K = 2.80691e-03 mm^2/(s K)
all good
```
